# Why donor binding peaks at a finite quantum-well width

**What fixes the two ends of the curve**

A donor at the centre of a well of width $L$ and depth $V_0$ has two natural lengths to compare with $L$: the extent of its bulk state, and the barrier length

$$\ell_0=\frac{\hbar}{\sqrt{2m_zV_0}},$$

where $m_z$ is the mass across the well. With infinitely high walls $\ell_0=0$, and nothing stops the electron from being squeezed as $L$ shrinks. With finite walls, a well much narrower than $\ell_0$ can hardly hold the electron.

A symmetry then fixes both ends. Adding a constant to the potential shifts the donor level and the free-electron edge equally, so their difference is unchanged. A very wide well surrounds the donor with uniform material at potential $-V_0$; a vanishing well leaves it in uniform material at potential zero. If well and barrier have the same masses and permittivity, these situations differ by a constant, and the binding energy is the bulk value $E_0$ in both. If it exceeds $E_0$ at any width between, it must have a maximum at a nonzero, finite width.

**Model and subband**

The model is a single-valley effective-mass one, with mass $m_t$ in the plane. Energies are measured from the barrier edge:

$$H=-\frac{\hbar^2}{2m_t}\nabla_\rho^2-\frac{\hbar^2}{2m_z}\partial_z^2+W(z)-U(r),\qquad U=\frac{e^2}{4\pi\varepsilon r},$$

with $W=-V_0$ for $|z|<L/2$ and zero outside. If $E_D$ is the lowest level of $H$ and $E_1$ the lowest subband edge without the donor, the binding energy is $E_b=E_1-E_D$.

The subband state is $f=\cos kz$ inside and decays as $e^{-\kappa|z|}$ outside. Continuity of $f$ and $f'$ gives $k\tan(kL/2)=\kappa$, and the energies on the two sides require $k^2+\kappa^2=1/\ell_0^2$. With $x=kL/2$ and $\theta=L/(2\ell_0)$, these combine to $x^2(1+\tan^2x)=\theta^2$, or

$$\cos x=\frac{x}{\theta},\quad 0<x<\frac{\pi}{2},\qquad E_1=-\frac{\hbar^2\kappa^2}{2m_z}.$$

For $\theta\ll1$, $x\approx\theta$ and $\kappa\approx 2\theta^2/L=m_zV_0L/\hbar^2$. The decay length $1/\kappa$ therefore grows as $1/L$: the narrower the well, the farther the free electron spreads into the barriers.

**Why the curve turns over**

Widening the well by $dL$ moves each wall outwards by $dL/2$, so

$$\frac{\partial W}{\partial L}=-\frac{V_0}{2}\left[\delta(z-L/2)+\delta(z+L/2)\right].$$

The derivative of an energy level is the expectation value of $\partial H/\partial L$. Let $p_1$ and $p_D$ be the probabilities per unit length along $z$, at one wall, in the free and donor states. By symmetry both walls contribute equally, so $dE_1/dL=-V_0p_1$ and $dE_D/dL=-V_0p_D$. Subtraction gives

$$\frac{dE_b}{dL}=V_0\,(p_D-p_1).$$

In a wide well the donor electron stays near the centre while the free electron reaches the walls. Then $p_1>p_D$, and narrowing the well raises the binding energy. In a very narrow well the walls lie next to the donor. The donor electron is still held there by the Coulomb attraction, but the free electron has spread far into the barriers. Then $p_D>p_1$, and further narrowing costs the donor level more than the subband edge. At the peak the two densities at the wall are equal.

**Proof that the binding exceeds the bulk value**

Write the donor state as $\psi=f\varphi$, with real functions. In $\langle\psi|H-E_1|\psi\rangle$ the $z$ derivative gives

$$(f'\varphi+f\varphi_z)^2=f'\,\partial_z(f\varphi^2)+f^2\varphi_z^2 .$$

Integrating the first term by parts gives $-\int ff''\varphi^2$. Since $-(\hbar^2/2m_z)f''=(E_1-W)f$, it cancels the term $(W-E_1)f^2\varphi^2$. What remains is

$$E_b=\max_\varphi\frac{\int f^2\,(U\varphi^2-\tau[\varphi])\,d^3r}{\int f^2\varphi^2\,d^3r},\qquad \tau=\frac{\hbar^2}{2m_t}|\nabla_\rho\varphi|^2+\frac{\hbar^2}{2m_z}\varphi_z^2 .$$

The well now acts solely through the weight $f^2$.

As a trial function take the bulk donor state $\varphi_0$, which obeys the bulk equation with energy $-E_0$. Integrating $\int f^2\tau[\varphi_0]$ by parts lets derivatives fall on $\varphi_0$ and on $f^2$:

$$\int f^2\tau[\varphi_0]=\int f^2(U-E_0)\varphi_0^2-\frac{\hbar^2}{2m_z}\int (f^2)'\varphi_0\,\partial_z\varphi_0 .$$

Inserted in the quotient, the terms in $U$ cancel, and

$$E_b\ge E_0+\frac{\hbar^2}{2m_z}\,\frac{\int (f^2)'\,\varphi_0\,\partial_z\varphi_0\,d^3r}{\int f^2\varphi_0^2\,d^3r}.$$

For $z>0$, $f^2$ falls with $z$. So does $\varphi_0$: rearranging it along $z$ into an even, decreasing function cannot raise its kinetic energy or reduce its Coulomb attraction, so the unique positive ground state already has that form. The two derivatives are negative together for $z>0$ and positive together for $z<0$. The added term is positive, and $E_b>E_0$ at every finite width.

**Proof of the two limits**

For a wide well, $W\ge-V_0$ everywhere, so $E_D\ge-V_0-E_0$ and

$$E_b\le E_0+\varepsilon_1,\qquad \varepsilon_1=E_1+V_0=\frac{\hbar^2k^2}{2m_z}<\frac{\pi^2\hbar^2}{2m_zL^2}.$$

The last step uses $x<\pi/2$. The bound tends to $E_0$ as $L\to\infty$.

For a narrow well, give a fraction $1-\eta$ of the kinetic energy to the Coulomb problem and $\eta$ to the well. Multiplying the kinetic energy by $1-\eta$ multiplies the size of the Coulomb state by the same factor, and its lowest energy becomes $-E_0/(1-\eta)$. For the well, take a normalized $\chi(z)$ and let $K^2=\int\chi'^2dz$. Writing $\chi^2(z)$ as an integral of $2\chi\chi'$ from either side and averaging gives $\chi^2\le\int|\chi\chi'|dz\le K$. The well energy is then at least

$$\eta\frac{\hbar^2K^2}{2m_z}-V_0LK\ \ge\ -\frac{E_\delta}{\eta},\qquad E_\delta=\frac{m_z(V_0L)^2}{2\hbar^2}.$$

Hence $E_D\ge-E_0/(1-\eta)-E_\delta/\eta$. The best choice, $\eta=\sqrt{E_\delta}/(\sqrt{E_0}+\sqrt{E_\delta})$, together with $E_1<0$, gives

$$E_b\le\left(\sqrt{E_0}+\sqrt{E_\delta}\right)^2\to E_0\quad(L\to0).$$

The start of the rise follows from first-order perturbation theory. A thin well lowers the donor level by $V_0LP_0(0)$, where $P_0(0)$ is the bulk donor's probability per unit length at its central plane. It lowers the subband edge only in order $L^2$. Thus $E_b\approx E_0+V_0LP_0(0)$.

**What infinite walls change**

At each $z$ the attraction is no stronger than $e^2/(4\pi\varepsilon\rho)$, that of a two-dimensional donor. Its binding energy is $4R_t$, where $R_t=e^2/(8\pi\varepsilon a_t)$ and $a_t=4\pi\varepsilon\hbar^2/(m_te^2)$. So $E_b<4R_t$ for any walls.

To see when this ceiling is approached, use as $\varphi$ the two-dimensional ground state, with $\varphi^2=(8/\pi a_t^2)e^{-4\rho/a_t}$. Moving the electron a distance $|z|$ off the plane loses attraction

$$\frac{e^2}{4\pi\varepsilon}\int_0^\infty\!\left(\frac1\rho-\frac1{\sqrt{\rho^2+z^2}}\right)\varphi^2\,2\pi\rho\,d\rho\ \le\ \frac{e^2}{4\pi\varepsilon}\,2\pi|z|\,\varphi^2(0)=\frac{32R_t|z|}{a_t},$$

because $\varphi^2\le\varphi^2(0)$ and $\int_0^\infty(1-\rho/\sqrt{\rho^2+z^2})\,d\rho=|z|$. Averaging over $f^2$,

$$E_b\ge4R_t\left(1-\frac{8\langle|z|\rangle}{a_t}\right).$$

Behind infinite walls $\langle|z|\rangle=L(1/4-1/\pi^2)$, which vanishes with $L$, so the binding energy goes to $4R_t$. Behind finite walls $\langle|z|\rangle$ has a minimum, then grows again through leakage.

**How large the effect is**

Consider a donor in a strained Si well between relaxed Si$_{0.7}$Ge$_{0.3}$ barriers, with rough typical parameters: $m_t=0.19$ and $m_z=0.92$ free-electron masses, relative permittivity 12, and $V_0=150$ meV. Then $R_t=17.95$ meV, $a_t=3.34$ nm and $E_0=28.2$ meV. Since $\hbar^2/2m_t=R_ta_t^2$,

$$\ell_0=\sqrt{\frac{17.95\times3.34^2\times(0.19/0.92)}{150}}\ \text{nm}\approx0.53\ \text{nm}.$$

The computed peak is 45.3 meV (0.0453 eV) at $L=1.05$ nm, about $2\ell_0$ and 1.61 times the bulk binding. The two-dimensional ceiling, 71.8 meV, is far away. The bulk trial state alone gives 44.0 meV at this width, so most of the gain comes from the weight $f^2$, without reshaping $\varphi$. A direct grid calculation that does not use the factorization agrees with the factorized one to 0.01 meV at 0.4, 1.0 and 4.0 nm. The proof does not exclude several maxima, but the tabulated values rise once and fall once.

The level shifts show the turn. Narrowing from 3.0 to 1.5 nm raises $E_1$ by 34.3 meV and $E_D$ by 30.2 meV, so binding grows by 4.1 meV. Narrowing from 0.7 to 0.2 nm raises $E_1$ by 37.6 meV but $E_D$ by 45.6 meV, so binding falls by 8.0 meV. Over that second interval the free electron's probability of being in the barriers rises from 53% to 93%.

The limits are visible too. At 20 nm, both $E_b$ and $E_0+\varepsilon_1$ are 29.11 meV: the free electron pays the confinement energy, while the compact donor state hardly feels the walls. At the other end, $P_0(0)=0.349$ nm$^{-1}$, and the slope found at $L=0.01$ nm, divided by $V_0$, is 0.345 nm$^{-1}$. The linear law soon fails: at 0.4 nm it would give $28.2+150\times0.4\times0.349\approx49$ meV, against the computed 41.3 meV.

With infinite walls the binding energy instead rises at every narrower width in the table, from 29.2 meV at 20 nm to 69.5 meV at 0.1 nm. At 0.02 nm it is computed as 71.2 meV. The lower bound above gives 71.3 meV there, so the finite basis falls short by at least about 0.1 meV in this extreme case.

The subband state is most compact at 1.21 nm, somewhat wider than the peak, so the minimum of $\langle|z|\rangle$ is a guide to the peak width and not an exact criterion. With masses and permittivity fixed, the ratio of peak width to most compact width rises from 0.83 at $V_0=75$ meV to 0.98 at an artificial depth of 15 000 meV, as expected when $\langle|z|\rangle\ll a_t$.

**Where real wells depart from the model**

Si/SiGe suits the equal-mass assumption because the same type of valley serves both layers. Practical Si wells are, roughly, 5 to 10 nm wide, on the wide side of the peak, where the model gives 36 to 31 meV. The peak width is only about eight atomic layers, which strains effective-mass theory; its position should be read as a scale, not as a layer count.

Several omissions can be sized:

- **Graded interfaces.** Replace the square well by $-\tfrac12V_0\{\tanh[(z+L/2)/s]-\tanh[(z-L/2)/s]\}$, with $s$ set for a 10–90% interface width of 1 nm. On a scan in steps of 0.3 nm the highest binding is 43.6 meV, at 1.3 nm. The peak survives, slightly lower.
- **Permittivity.** Raising it to 13 in both layers, at the same $L=1.05$ nm, gives 39.4 meV, with a bulk value of 24.0 meV. The absolute numbers move by several meV; the enhancement hardly changes.
- **Short-range donor potential.** This is the largest omission examined. A rough measured bulk binding of 45 meV implies a shift of 17 meV from six coupled valleys. For a contact potential in first order, the shift scales with the number of valleys and the density at the donor. With two valleys and 2.77 times the bulk density, this rule shifts the peak by about $17\times(2/6)\times2.77\approx16$ meV, to roughly 61 meV, and puts the wide strained well at about 34 meV. Both figures are too high, because 17 meV is not small beside 28 meV: part of the bulk shift arises as the electron is drawn in towards the donor, while the rule credits all of it to the unchanged density. The barrier end is 45 meV by construction. The ends no longer coincide, but the peak still stands above both: the model already gives 45.3 meV there, and the short-range attraction adds to it.

That last case lies outside the theorem, which needs equal bulk values at the two ends. If well and barrier differ in mass, permittivity or valley structure, the curve runs between two different bulk values. An overall peak at a nonzero, finite width then requires some width at which the binding exceeds both. If the barrier's own donor binding is larger than any value reached in the well, there is no such peak.

**What to do about it**

For a centred donor with these masses and permittivity, $L\approx2\ell_0$ locates the peak to within about 15% for depths from 75 to 15 000 meV. Exact tuning gains little: between 0.7 and 1.5 nm the tabulated binding stays within 1 meV of the peak, while $E_1$ moves by 48 meV. In that range, width control matters far more for the subband energy than for the binding.

With masses and permittivity fixed, a deeper well raises the peak, but the return is modest. Doubling $V_0$ from 75 to 150 meV, and again to 300 meV, adds about 4 meV each time when the peaks are compared, each at its own width.

Infinite walls may be used for wide wells. Relative to the finite-wall result, they overestimate binding by 2% at 10 nm, 6% at 5 nm and 26% at 1 nm. Below the peak width they also give the wrong trend, since their binding keeps rising as the well narrows. Finite walls are needed at the peak and below it.

Finally, stronger binding does not by itself ensure that the donor stays occupied. The thermal energy is 0.34 meV at 4 K but 26 meV at 300 K, over half the model's peak binding. Occupation at room temperature must be calculated from the donor density and the available subband states. The numerical output below gives the full set of widths and depths.

## Table of computed values

```
Inputs: m_t=0.19, m_z=0.92 m_e, eps_r=12.0, V0=150 meV
Transverse Rydberg Ry_t = 17.95 meV; a_t = 3.34 nm
Isotropic bulk check (numerical) = 17.95 meV
Bulk donor binding E0 = 28.18 meV
Two-dimensional ceiling 4 Ry_t = 71.81 meV
L nm | E1 meV | barrier % | <|z|> nm | Eb meV | Eb hard walls
  0.1    -1.34   98.22   2.778   32.86   69.45
  0.2    -5.18   93.24   1.414   36.49   67.50
  0.4   -18.29   77.51   0.760   41.28   64.18
  0.7   -42.76   52.74   0.522   44.49   60.19
  1.0   -64.80   34.95   0.463   45.30   56.98
  1.5   -91.16   18.57   0.465   44.69   52.74
  2.0  -107.68   10.80   0.508   43.35   49.43
  3.0  -125.47    4.53   0.630   40.55   44.53
  5.0  -138.89    1.33   0.911   36.34   38.47
 10.0  -146.66    0.21   1.646   31.42   32.05
 20.0  -149.08    0.03   3.131   29.11   29.21
Hard walls at L = 0.02 nm: Eb = 71.20 meV
Peak: L = 1.05 nm, Eb = 45.32 meV
Peak ratio Eb/E0 = 1.61
At peak: E1 = -68.17 meV, <|z|> = 0.459 nm
At peak: barrier probability = 32.6 %
At peak: lower bound from bulk state = 43.97 meV
At peak: E0 + gain integral = 43.97 meV
Bulk plane density P0(0) = 0.3493 1/nm
Initial slope/V0, from Eb at 0.01 nm = 0.3454 1/nm
At L = 20 nm: E0 + eps1 = 29.11 meV
Grid check: L nm | factorized Eb meV | direct grid Eb meV
  0.4    41.28    41.29
  1.0    45.30    45.30
  4.0    38.20    38.20
V0 meV | peak L nm | peak Eb meV | L of least <|z|> nm | ratio
     75   1.411   41.49   1.708   0.83
    150   1.053   45.32   1.207   0.87
    300   0.773   49.24   0.854   0.91
  15000   0.118   65.73   0.121   0.98
Graded interfaces, 10-90 % width = 1.0 nm:
  highest Eb on 0.3 nm scan = 43.56 meV
  at L = 1.3 nm
With eps_r = 13: Eb at same L = 39.39 meV
With eps_r = 13: bulk E0 = 24.01 meV
Contact density, peak/bulk = 2.77
Rough bulk binding used = 45 meV
Short-range shift, bulk six valleys = 17 meV
Short-range shift, well two valleys = 16 meV
Peak width in atomic layers = 7.8
Thermal energy: 4 K = 0.34, 300 K = 25.9 meV
```
